# Why density mixing and potential mixing converge at the same rate: verification in Python

```python
"""Density mixing and potential mixing share their linear convergence factors.

Result under test: with chi = d(output density)/d(input potential) and
K = d(potential)/d(density), the error matrices
    (1-alpha) I + alpha chi K     (density mixing)
    (1-alpha) I + alpha K chi     (potential mixing)
have the same factors 1 - alpha*lam, lam = 1 - mu, for every nonzero
eigenvalue mu of chi K.  Zero eigenvalues give the factor 1 - alpha.
Example: jellium film, free in-plane motion, Kohn-Sham LDA across the film.
Internal units are atomic units; printed units are eV and angstrom.
"""
import numpy as np
from scipy.constants import physical_constants as pc, angstrom
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize_scalar
from scipy.special import expit
from pyscf.dft import libxc

BOHR = pc["Bohr radius"][0] / angstrom             # angstrom per bohr
HARTREE = pc["Hartree energy in eV"][0]            # eV per hartree
KELVIN = pc["kelvin-hartree relationship"][0]      # hartree per kelvin

# rough aluminium-like inputs
LATTICE_A = 4.05        # cubic lattice constant, angstrom
VALENCE = 3             # electrons per atom
CORE_A = 0.59           # empty-core radius of the ion, angstrom
LATTICE = LATTICE_A / BOHR
CORE = CORE_A / BOHR
SPACING = LATTICE / np.sqrt(3)                     # (111) layer spacing
NBAR = 4 * VALENCE / LATTICE**3                    # mean electron density
KF = (3 * np.pi**2 * NBAR) ** (1 / 3)
STATES = 12                                        # subbands kept for filling


def xc_potential(n):
    return np.ravel(libxc.eval_xc("lda,vwn", n, spin=0, deriv=1)[1][0])


def xc_kernel(n):
    return np.ravel(libxc.eval_xc("lda,vwn", n, spin=0, deriv=2)[2][0])


class Film:
    def __init__(self, layers, step=0.12, vacuum=4.0, kelvin=300.0, ions=False):
        self.thick = layers * SPACING
        box = self.thick + 2 * vacuum / BOHR
        size = int(round(box * BOHR / step)) - 1
        self.h = box / (size + 1)
        self.z = np.arange(1, size + 1) * self.h - box / 2
        self.kT = kelvin * KELVIN
        self.electrons = NBAR * self.thick         # per unit area
        distance = np.abs(self.z[:, None] - self.z[None, :])
        self.coulomb = -2 * np.pi * self.h * distance
        half = self.thick / 2
        low = np.clip(self.z - self.h / 2, -half, half)
        high = np.clip(self.z + self.h / 2, -half, half)
        self.v_ext = -self.coulomb @ (NBAR * (high - low) / self.h)
        if ions:   # in-plane average of empty-core ions replaces the background
            planes = (np.arange(layers) - (layers - 1) / 2) * SPACING
            reach = np.maximum(np.abs(self.z[:, None] - planes), CORE)
            self.v_ext = 2 * np.pi * NBAR * SPACING * reach.sum(axis=1)

    def filling(self, energies):
        """Areal subband occupations and chemical potential, by Newton."""
        mu = energies[0] + np.pi * self.electrons
        for _ in range(100):
            x = (mu - energies) / self.kT
            excess = self.kT / np.pi * np.logaddexp(0, x).sum() - self.electrons
            change = excess / (expit(x).sum() / np.pi)
            mu -= change
            if abs(change) < 1e-11:
                break
        x = (mu - energies) / self.kT
        return self.kT / np.pi * np.logaddexp(0, x), mu

    def bands(self, v, count=None):
        diagonal = 1 / self.h**2 + v
        off = np.full(len(v) - 1, -0.5 / self.h**2)
        if count is None:
            return eigh_tridiagonal(diagonal, off)
        return eigh_tridiagonal(diagonal, off, select="i",
                                select_range=(0, count - 1))

    def density(self, v):
        energies, states = self.bands(v, STATES)
        occupation, _ = self.filling(energies)
        return states**2 @ occupation / self.h

    def potential(self, n):
        return self.coulomb @ n + self.v_ext + xc_potential(n)

    def kernel(self, n):
        return self.coulomb + np.diag(xc_kernel(n))

    def response(self, v):
        """Static independent-particle response at fixed electron number."""
        energies, states = self.bands(v)
        occ, mu = self.filling(energies[:STATES])
        every = np.zeros(len(v))
        every[:STATES] = occ
        slope = -expit((mu - energies[:STATES]) / self.kT) / np.pi
        same = np.arange(STATES)
        gap = energies[:STATES, None] - energies[None, :]
        gap[same, same] = 1.0
        weight = (occ[:, None] - every[None, :]) / gap
        weight[same, same] = slope
        weight[:, STATES:] *= 2                    # both orders of the pair
        pairs = (states[:, :STATES, None] * states[:, None, :]).reshape(len(v), -1)
        chi = (pairs * weight.ravel()) @ pairs.T
        shift = states[:, :STATES]**2 @ slope
        chi -= np.outer(shift, shift) / slope.sum()
        return (chi + chi.T) / (2 * self.h)

    def solve(self, start=None):
        """Self-consistent potential by Newton steps with a line search."""
        if start is None:
            edge = (np.abs(self.z) - self.thick / 2) / 0.7
            start = -(KF**2 / 2 + 0.15) * expit(-edge)
        v = start.copy()
        for _ in range(60):
            n = self.density(v)
            residual = self.potential(n) - v
            error = np.abs(residual).max()
            if error < 1e-10:
                break
            jac = np.eye(len(v)) - self.kernel(n) @ self.response(v)
            move = np.linalg.solve(jac, residual)
            t = 1.0
            while t > 0.01:
                trial = v + t * move
                new = np.abs(self.potential(self.density(trial)) - trial).max()
                if new < (1 - 0.3 * t) * error:
                    break
                t /= 2
            v = v + t * move
        assert error < 1e-10, "self-consistency not reached"
        energies, _ = self.bands(v, STATES)
        occ, self.mu = self.filling(energies)
        assert occ[-1] < 1e-12, "too few subbands"
        self.v, self.n = v, self.density(v)
        return self

    def spectrum(self, with_xc=True):
        """Eigenvalues of 1 - chi K through the symmetric form 1 + S K S."""
        w, q = np.linalg.eigh(-self.response(self.v))
        assert w.min() > -1e-10 * w.max()          # chi is negative semidefinite
        s = (q * np.sqrt(np.clip(w, 0, None))) @ q.T
        k = self.kernel(self.n) if with_xc else self.coulomb
        m = s @ k @ s
        return np.linalg.eigvalsh(np.eye(len(w)) + (m + m.T) / 2)


def mix(update, x, alpha, cycles):
    """Linear mixing; returns last x, last residual, signed factor, shrinkage."""
    x = x.copy()
    old = update(x) - x
    first = np.linalg.norm(old)
    factor = 0.0
    for _ in range(cycles):
        x = x + alpha * old
        new = update(x) - x
        factor = new @ old / (old @ old)
        old = new
    return x, old, factor, np.linalg.norm(old) / first


film = Film(3).solve()
n0, v0, z, h = film.n, film.v, film.z, film.h
size = len(z)
unit = np.eye(size)
lam = film.spectrum()
lmin, lmax = lam[0], lam[-1]
assert lmin > 0


def density_map(n):
    return film.density(film.potential(n))


def potential_map(v):
    return film.potential(film.density(v))


# Jacobians of the two real nonlinear maps by central differences.  The density
# one is taken in log density: a similarity transform that keeps tails accurate.
d = 1e-3
jac_n = np.array([(density_map(n0 * (1 + d * e)) - density_map(n0 * (1 - d * e)))
                  / (2 * d * n0) for e in unit]).T
jac_v = np.array([(potential_map(v0 + d * e) - potential_map(v0 - d * e))
                  / (2 * d) for e in unit]).T
lam_n = np.sort(1 - np.linalg.eigvals(jac_n).real)
lam_v = np.sort(1 - np.linalg.eigvals(jac_v).real)
nonzero = np.abs(lam - 1) > 0.02   # near mu = 0 defective modes magnify noise
err_n = np.max(np.abs(lam_n - lam)[nonzero] / lam[nonzero])
err_v = np.max(np.abs(lam_v - lam)[nonzero] / lam[nonzero])
assert err_n < 1e-3 and err_v < 1e-3

# Measured factors of the two iterations, below and above the stability limit.
tilt = z / z.max()
bump = np.exp(-z**2 / 10)


def start_density(size_tilt, size_bump):
    n = n0 * (1 + size_tilt * tilt + size_bump * bump)
    return n * film.electrons / (n.sum() * h)


a_low, a_high = 1.98 / lmax, 2.10 / lmax
_, res_n, low_n, _ = mix(density_map, start_density(1e-4, 1e-4), a_low, 450)
_, res_v, low_v, _ = mix(potential_map, v0 + 1e-4 * (tilt + bump), a_low, 450)
_, _, high_n, _ = mix(density_map, start_density(1e-8, 0), a_high, 80)
_, _, high_v, _ = mix(potential_map, v0 + 1e-8 * tilt, a_high, 80)
for measured, alpha in ((low_n, a_low), (low_v, a_low),
                        (high_n, a_high), (high_v, a_high)):
    assert abs(measured - (1 - alpha * lmax)) < 5e-4
K = film.kernel(n0)
chi = film.response(v0)
image = K @ res_n
overlap = abs(image @ res_v) / np.linalg.norm(image) / np.linalg.norm(res_v)
assert overlap > 0.9999

# A mirror-symmetric start excites the odd, unstable mode only through rounding.
_, _, _, even_shrink = mix(density_map, start_density(0, 1e-4), a_high, 60)
assert even_shrink < 0.2

# Zero modes: charge error and constant potential shift decay as (1-alpha)^k.
a_mid = 1 / lmax
n_end = mix(density_map, n0 * 1.001, a_mid, 5)[0]
charge_ratio = (n_end.sum() * h / film.electrons - 1) / 0.001
v_end = mix(potential_map, v0 + 0.01, a_mid, 5)[0]
shift_ratio = np.mean(v_end - v0) / 0.01
assert abs(charge_ratio - (1 - a_mid)**5) < 1e-6
assert abs(shift_ratio - (1 - a_mid)**5) < 1e-6

# Matched starts: identical iterates if V[n] is affine, second-order gap if not.
frozen = xc_potential(n0)


def affine(n):
    return film.coulomb @ n + film.v_ext + frozen


def gap_after(pot, amplitude, cycles=10):
    n = start_density(amplitude, 0)
    v = pot(n)
    n = mix(lambda x: film.density(pot(x)), n, a_mid, cycles)[0]
    v = mix(lambda x: pot(film.density(x)), v, a_mid, cycles)[0]
    return np.abs(pot(n) - v).max()


gap_affine = gap_after(affine, 2e-4)
gap_full, gap_half = gap_after(film.potential, 2e-4), gap_after(film.potential, 1e-4)
assert gap_affine < 1e-10 and gap_full > 10 * gap_affine
assert 3.8 < gap_full / gap_half < 4.2

# Best scalar step, checked by minimizing the finite-difference spectral radius.
a_best = 2 / (lmin + lmax)
f_best = (lmax - lmin) / (lmax + lmin)
found = minimize_scalar(lambda a: np.abs(1 - a * lam_n).max(),
                        bounds=(0, 3 / lmax), method="bounded",
                        options={"xatol": 1e-9})
assert abs(found.fun - f_best) < 1e-4 and abs(found.x / a_best - 1) < 1e-3

# Matrix mixing: symmetric P keeps the spectra equal, nonsymmetric P does not.
laplace = (2 * unit - np.eye(size, k=1) - np.eye(size, k=-1)) / h**2
kerker = np.linalg.solve(laplace + 4 * KF / np.pi * unit, laplace)
kerker = (kerker + kerker.T) / 2
skewed = (1 + 0.5 * np.cos(2 * np.pi * z / 6))[:, None] * kerker


def both_spectra(p):
    return [np.sort(np.linalg.eigvals(p @ (unit - m)).real)
            for m in (chi @ K, K @ chi)]


sym_n, sym_v = both_spectra(kerker)
skew_n, skew_v = both_spectra(skewed)
diff_sym = np.abs(sym_n - sym_v).max()
diff_skew = np.abs(skew_n - skew_v).max()
assert diff_sym < 1e-5 and diff_skew > 1e-3

# Unequal spaces: one density variable, two potential variables.
chi_r, K_r, a_r = np.array([[-1.0, -1.0]]), np.array([[1.0], [2.0]]), 0.2
step_n = (1 - a_r) * np.eye(1) + a_r * chi_r @ K_r
step_v = (1 - a_r) * np.eye(2) + a_r * K_r @ chi_r
rad_n = np.abs(np.linalg.eigvals(step_n)).max()
rad_v = np.abs(np.linalg.eigvals(step_v)).max()
dv = np.array([0.7, 0.1])
seen = abs((chi_r @ step_v @ dv)[0] / (chi_r @ dv)[0])
assert rad_v > rad_n + 0.1 and abs(seen - rad_n) < 1e-12

# Convergence, thickness, and the size of neglected or varied ingredients.
fine = Film(3, step=0.06).solve()
wide = Film(3, vacuum=6.0).solve()
l_fine, l_wide = fine.spectrum()[-1], wide.spectrum()[-1]
assert abs(l_fine / lmax - 1) < 0.03 and abs(l_wide / lmax - 1) < 0.01
thickness = {3: lmax}
for layers in (2, 4, 6):
    thickness[layers] = Film(layers).solve().spectrum()[-1]
ordered = [thickness[k] for k in sorted(thickness)]
assert np.all(np.diff(ordered) > 0)
warm = Film(3, kelvin=600.0).solve(v0).spectrum()[-1]
l_hartree = film.spectrum(with_xc=False)[-1]
ionic = Film(3, ions=True).solve()
l_ionic = ionic.spectrum()[-1]


def lattice_component(g):
    return -4 * np.pi * NBAR * np.cos(g * CORE) / g**2 * HARTREE


v111 = lattice_component(2 * np.pi * np.sqrt(3) / LATTICE)
v200 = lattice_component(4 * np.pi / LATTICE)

print(f"lattice constant, core radius: {LATTICE_A:.2f}, {CORE_A:.2f} angstrom")
print(f"valence electrons per atom: {VALENCE}; temperature: 300 K")
print(f"electron density: {NBAR / BOHR**3:.4f} per cubic angstrom")
print(f"layer spacing, film thickness: {SPACING*BOHR:.3f}, {film.thick*BOHR:.3f} angstrom")
print(f"grid step: {h*BOHR:.4f} angstrom; points: {size}; vacuum per side: 4 angstrom")
print(f"bulk Fermi energy: {KF**2/2*HARTREE:.3f} eV")
print(f"work function of film: {-film.mu*HARTREE:.3f} eV")
print(f"lambda min, max: {lmin:.5f}, {lmax:.4f}")
print("three next largest lambda:", " ".join(f"{x:.4f}" for x in lam[-2:-5:-1]))
print(f"lambda max, density-map Jacobian: {lam_n[-1]:.4f}")
print(f"lambda max, potential-map Jacobian: {lam_v[-1]:.4f}")
print(f"largest relative error, density, potential: {err_n:.1e}, {err_v:.1e}")
print(f"stability limit of alpha: {2/lmax:.5f}")
print(f"alpha below limit: {a_low:.5f}; predicted factor: {1-a_low*lmax:.5f}")
print(f"  measured, density, potential: {low_n:.5f}, {low_v:.5f}")
print(f"alpha above limit: {a_high:.5f}; predicted factor: {1-a_high*lmax:.5f}")
print(f"  measured, density, potential: {high_n:.5f}, {high_v:.5f}")
print(f"overlap of K(density mode) with potential mode: {overlap:.7f}")
print(f"even start above limit, residual ratio, 60 cycles: {even_shrink:.2e}")
print(f"best alpha, its factor: {a_best:.5f}, {f_best:.5f}")
print(f"asymptotic cycles per factor 1e-6 at best alpha: {np.log(1e-6)/np.log(f_best):.0f}")
print(f"zero modes, alpha {a_mid:.5f}, 5 cycles, (1-alpha)^5: {(1-a_mid)**5:.6f}")
print(f"  charge error, potential shift left: {charge_ratio:.6f}, {shift_ratio:.6f}")
print(f"iterate gap, affine potential: {gap_affine*HARTREE:.1e} eV")
print(f"iterate gap, full LDA: {gap_full*HARTREE:.2e} eV")
print(f"gap ratio when start error is halved: {gap_full/gap_half:.3f}")
print(f"Kerker P, real part of lambda, min, max: {sym_n[0]:.4f}, {sym_n[-1]:.4f}")
print(f"spectral difference (real parts), symmetric P: {diff_sym:.1e}")
print(f"spectral difference (real parts), nonsymmetric P: {diff_skew:.3f}")
print(f"unequal spaces, alpha {a_r:.1f}, radii n, V: {rad_n:.3f}, {rad_v:.3f}")
print(f"  factor of density seen in potential mixing: {seen:.3f}")
for layers in sorted(thickness):
    print(f"lambda max, {layers} layers ({layers*SPACING*BOHR:.2f} angstrom): "
          f"{thickness[layers]:.3f}")
print(f"shift of lambda max, half grid step: {100*(l_fine/lmax-1):.3f} %")
print(f"shift of lambda max, vacuum 6 angstrom: {100*(l_wide/lmax-1):.4f} %")
print(f"work function shift, half step: {(film.mu-fine.mu)*HARTREE:.4f} eV")
print(f"work function shift, vacuum 6 angstrom: {(film.mu-wide.mu)*HARTREE:.4f} eV")
print(f"shift of lambda max, 600 K: {100*(warm/lmax-1):.3f} %")
print(f"shift of lambda max, no xc kernel: {100*(l_hartree/lmax-1):.2f} %")
print(f"shift of lambda max, ion planes: {100*(l_ionic/lmax-1):.2f} %")
print(f"unscreened lattice components 111, 200: {v111:.3f}, {v200:.3f} eV")
print("all good")
```

Running it gives:

```
lattice constant, core radius: 4.05, 0.59 angstrom
valence electrons per atom: 3; temperature: 300 K
electron density: 0.1806 per cubic angstrom
layer spacing, film thickness: 2.338, 7.015 angstrom
grid step: 0.1201 angstrom; points: 124; vacuum per side: 4 angstrom
bulk Fermi energy: 11.652 eV
work function of film: 3.465 eV
lambda min, max: 0.93901, 28.1076
three next largest lambda: 7.6295 3.6542 2.3620
lambda max, density-map Jacobian: 28.1076
lambda max, potential-map Jacobian: 28.1076
largest relative error, density, potential: 6.0e-06, 2.2e-07
stability limit of alpha: 0.07116
alpha below limit: 0.07044; predicted factor: -0.98000
  measured, density, potential: -0.98000, -0.98000
alpha above limit: 0.07471; predicted factor: -1.10000
  measured, density, potential: -1.10000, -1.10000
overlap of K(density mode) with potential mode: 1.0000000
even start above limit, residual ratio, 60 cycles: 1.73e-05
best alpha, its factor: 0.06885, 0.93534
asymptotic cycles per factor 1e-6 at best alpha: 207
zero modes, alpha 0.03558, 5 cycles, (1-alpha)^5: 0.834328
  charge error, potential shift left: 0.834328, 0.834328
iterate gap, affine potential: 2.4e-13 eV
iterate gap, full LDA: 3.53e-07 eV
gap ratio when start error is halved: 4.006
Kerker P, real part of lambda, min, max: 0.0140, 0.9845
spectral difference (real parts), symmetric P: 9.4e-15
spectral difference (real parts), nonsymmetric P: 0.811
unequal spaces, alpha 0.2, radii n, V: 0.200, 0.800
  factor of density seen in potential mixing: 0.200
lambda max, 2 layers (4.68 angstrom): 14.359
lambda max, 3 layers (7.01 angstrom): 28.108
lambda max, 4 layers (9.35 angstrom): 46.443
lambda max, 6 layers (14.03 angstrom): 97.096
shift of lambda max, half grid step: -0.119 %
shift of lambda max, vacuum 6 angstrom: 0.1284 %
work function shift, half step: 0.0024 eV
work function shift, vacuum 6 angstrom: 0.0231 eV
shift of lambda max, 600 K: -0.002 %
shift of lambda max, no xc kernel: 1.54 %
shift of lambda max, ion planes: -4.49 %
unscreened lattice components 111, 200: 0.066, 0.872 eV
all good
```
